# Hunt–Goddard improved virtual orbitals, one-hole CIS and the Rydberg series

## The choice to be made

To compute states in which one electron has left a given occupied orbital, a program must choose the orbitals that receive it. Hartree-Fock (HF) virtual orbitals are available at no cost, but they describe an extra electron outside the complete $N$-electron system. Improved virtual orbitals (IVOs) describe an electron outside the $N-1$ electrons left behind. They require one Coulomb matrix, one exchange matrix and one diagonalization in the virtual space. If a single hole dominates the states wanted, this replaces a configuration-interaction-singles (CIS) calculation over all holes. If several holes mix strongly, it does not.

The reference $\Phi_0$ is a closed-shell restricted HF determinant with real canonical spatial orbitals. Indices $i,j$ denote occupied orbitals, $a,b$ virtual ones, and $k$ the non-degenerate orbital that loses an electron. Atomic units are used, with

$$(pq|rs)=\iint p(\mathbf r)q(\mathbf r)\frac{1}{|\mathbf r-\mathbf r'|}r(\mathbf r')s(\mathbf r')\,d^3r\,d^3r'.$$

The one-electron operators $J_j$ and $K_j$ have elements $\langle p|J_j|q\rangle=(pq|jj)$ and $\langle p|K_j|q\rangle=(pj|jq)$. With $h$ the kinetic energy plus nuclear attraction,

$$F=h+\sum_j(2J_j-K_j),\qquad F|p\rangle=\varepsilon_p|p\rangle .$$

An $\alpha$ electron added to $\Phi_0$ in orbital $a$ feels two Coulomb terms from each occupied orbital and one exchange term, from the electron of equal spin. Its energy is therefore $\langle a|F|a\rangle=\varepsilon_a$: an HF virtual energy is a frozen-orbital attachment energy.

## The field of N − 1 electrons

Remove the $\alpha$ electron from $k$ and keep all other orbitals fixed. The energy lost is its one-electron energy plus its interaction with every other electron,

$$h_{kk}+\sum_j\left[2(kk|jj)-(kj|jk)\right]=\varepsilon_k .$$

The term $j=k$ equals $2(kk|kk)-(kk|kk)=(kk|kk)$, the repulsion from the $\beta$ partner, so no self-interaction is included. The frozen ion has energy $E_0-\varepsilon_k$.

Now place an $\alpha$ electron in a normalized orbital $\varphi$ orthogonal to all occupied orbitals. Compared with the attachment case, the Coulomb and exchange terms of the missing electron are absent:

$$h+\sum_j(2J_j-K_j)-(J_k-K_k)=F-J_k+K_k .$$

The energy of this single determinant is thus

$$E[\varphi]=E_0-\varepsilon_k+\langle\varphi|F-J_k+K_k|\varphi\rangle. \tag{1}$$

Write $|a\alpha\rangle$ for the determinant in which $a\alpha$ replaces $k\alpha$ in the same column. With $\varphi=\sum_a c_a a$, the determinant is $\sum_a c_a|a\alpha\rangle$, because a determinant is linear in each column. Equation (1) holds for every normalized real vector $c$, and two real symmetric matrices with the same quadratic form are equal. Therefore

$$\langle a\alpha|H|b\alpha\rangle=(E_0-\varepsilon_k)\delta_{ab}+\langle a|F-J_k+K_k|b\rangle. \tag{2}$$

The block with both spins reversed is the same.

## Spin adaptation

A single determinant with two open shells of opposite spin is not a spin eigenstate. Its partner is $|a\beta\rangle$, where the $\beta$ electron is promoted. In the two columns that matter, $|a\beta\rangle$ contains $k\alpha,a\beta$ and $|b\alpha\rangle$ contains $b\alpha,k\beta$. They differ in two spin orbitals and are already aligned, so the Slater–Condon rule gives a direct integral with positive sign. The exchanged integral vanishes by spin:

$$\langle a\beta|H|b\alpha\rangle=(kb|ak)=\langle a|K_k|b\rangle. \tag{3}$$

For the two open-shell electrons, expanding the determinants gives

$$|a\alpha\rangle+|a\beta\rangle\ \propto\ [k(1)a(2)+a(1)k(2)]\,[\alpha(1)\beta(2)-\beta(1)\alpha(2)],$$

a singlet. The difference is the triplet component with zero spin projection. With $|a_\pm\rangle=(|a\alpha\rangle\pm|a\beta\rangle)/\sqrt2$, the two equal-spin blocks contribute half of (2) each, and the two cross blocks contribute $\pm\tfrac12K_k$ each:

$$\langle a_\pm|H|b_\pm\rangle=(E_0-\varepsilon_k)\delta_{ab}+\langle a|F-J_k+K_k\pm K_k|b\rangle .$$

Both cases are covered by

$$W_c=F-J_k+cK_k,\qquad c=2\ \text{(singlet)},\quad c=0\ \text{(triplet)}. \tag{4}$$

The operator with $c=1$ belongs to the spin-mixed determinant.

For any real $\varphi$, $\langle\varphi|K_k|\varphi\rangle$ is the Coulomb self-repulsion of the charge distribution $k\varphi$, which is not negative. Hence $W_2\ge W_0$, and each singlet root lies at or above the triplet root of the same rank.

## The orbital equation and its projector

Make $\langle\varphi|W_c|\varphi\rangle$ stationary with $\varphi$ normalized and orthogonal to each occupied orbital, using multipliers $\varepsilon$ and $2\lambda_i$:

$$\delta\Big[\langle\varphi|W_c|\varphi\rangle-\varepsilon(\langle\varphi|\varphi\rangle-1)-2\sum_i\lambda_i\langle i|\varphi\rangle\Big]=0
\ \Rightarrow\ W_c\varphi=\varepsilon\varphi+\sum_i\lambda_i|i\rangle .$$

Multiplying from the left by $\langle i|$ gives $\lambda_i=\langle i|W_c|\varphi\rangle$. Moving the sum to the left leaves

$$Q\,W_c\,Q\,\varphi=\varepsilon\varphi,\qquad Q=1-\sum_i|i\rangle\langle i|,\quad Q\varphi=\varphi. \tag{5}$$

This is the IVO equation. To see why $Q$ is needed, note that $F$ does not couple $i$ to $\varphi$, so $\lambda_i=\langle i|-J_k+cK_k|\varphi\rangle$. For $i=k$ both operators give the same integral, and

$$\lambda_k=(c-1)(kk|k\varphi).$$

It cancels for $c=1$, but in general not for the spin-adapted cases. Where symmetry separates $\varphi$ from all occupied orbitals, as for p orbitals outside filled s shells, every $\lambda_i$ vanishes and $Q$ has no effect.

## Equality with one-hole CIS

CIS restricted to hole $k$ diagonalizes $H-E_0$ in the span of the functions $|a_\pm\rangle$. From the matrix just derived,

$$A_{ab}=\langle a|F|b\rangle-\varepsilon_k\delta_{ab}-(kk|ab)+c(ka|kb)=\langle a|W_c|b\rangle-\varepsilon_k\delta_{ab}. \tag{6}$$

A multiple of the unit matrix shifts eigenvalues and leaves eigenvectors unchanged. The CIS vectors are therefore the IVO coefficients, and

$$\omega=\varepsilon-\varepsilon_k. \tag{7}$$

This holds in any finite basis. The reference does not mix in: $\langle\Phi_0|H|a\alpha\rangle=\langle k|F|a\rangle=0$ for canonical orbitals, which is Brillouin's theorem.

As a check, the many-electron Hamiltonian was applied to explicit determinants of BH (bond length 2.3 bohr, 6-31G basis). For the highest occupied orbital the lowest singlet excitation energy is 0.113117 hartree by either route. Over all three holes and both spins, the roots differ by at most $2.2\times10^{-10}$ hartree.

Full CIS also couples different holes. For $i\ne j$ and $a\ne b$, aligned determinants of equal spin give $(ai|jb)-(ab|ij)$, and those of opposite spin give $(ai|jb)$. Spin adaptation then gives

$$A_{ia,jb}=-(ij|ab)+c(ia|jb),\qquad i\neq j. \tag{8}$$

For $a=b$ the determinants differ in one spin orbital after a column exchange, which supplies a minus sign. The element is $-F_{ij}-(aa|ij)+(ai|ja)$ for equal spin. Since $F_{ij}=0$, equation (8) still holds.

The one-hole space is a subspace of the full CIS space, so by the min-max principle the $m$-th full CIS root cannot lie above the $m$-th one-hole root. The restriction is accurate when the couplings (8) are small compared with the separation between the hole blocks. In the BH example, with two valence holes, full CIS lowers the lowest singlet from 0.1131 to 0.1076 hartree, about 5%; in the cc-pVTZ basis the two values are 0.1120 and 0.1052 hartree. The bound compares roots by rank only. The roots of an inner hole lie in the ionization continuum of the outer holes, and such a state can move either way: the lowest singlet 1s to p excitation of beryllium, at 4.346 hartree, rises by less than $10^{-3}$ hartree when the 2s hole is added.

A degenerate hole needs separate treatment. A rotation turns one p orbital into a combination of its partners, so the field of a single p hole is not spherical, and (5) does not preserve the atom's symmetry. The whole degenerate shell of holes should then be kept, with the couplings (8).

## Implementation

Let $C_v$ hold the virtual coefficients and $\mathbf c_k$ those of the hole.

1. Form the density $D_k=\mathbf c_k\mathbf c_k^{T}$. It represents one electron; the closed-shell factor of two must not be included.
2. Build $J[D_k]$ and $K[D_k]$, and diagonalize $C_v^{T}(F-J+cK)C_v$.
3. Multiply $C_v$ by the eigenvectors to obtain the IVOs, and subtract $\varepsilon_k$ from the eigenvalues to obtain excitation energies.

Restriction to the columns of $C_v$ applies the projector. The rotation leaves $\Phi_0$ and the full CIS roots unchanged, but $F$ is in general no longer diagonal among the rotated orbitals. A later step that assumes canonical virtual orbitals must account for this.

## The potential at long range

Consider a closed-shell atom of nuclear charge $Z$. A non-degenerate hole is then an s orbital, and all the charge densities involved are spherical. Outside the electron cloud, a spherical charge acts as if it were concentrated at the nucleus. Up to exponentially small terms, the direct potentials are

$$V_F(r)=-\frac Zr+\frac Nr,\qquad V_{W}(r)=V_F(r)-\frac1r=-\frac{Z-N+1}{r}. \tag{9}$$

For a neutral atom the first is zero and the second is $-1/r$. Exchange adds no such tail: $(K_j\varphi)(\mathbf r)$ carries the factor $j(\mathbf r)$ and decays with the bound orbital. The terms $\lambda_i|i\rangle$ decay in the same way.

**HF virtuals of a neutral atom.** They can have at most finitely many bound states. To show this, replace exchange by a local bound. Since $|\varphi(\mathbf r)\varphi(\mathbf r')|\le\tfrac12[\varphi(\mathbf r)^2+\varphi(\mathbf r')^2]$,

$$\langle\varphi|K_j|\varphi\rangle\le\int\varphi(\mathbf r)^2\,w_j(\mathbf r)\,d^3r,\qquad w_j(\mathbf r)=|j(\mathbf r)|\int\frac{|j(\mathbf r')|}{|\mathbf r-\mathbf r'|}d^3r' .$$

For an orbital that is not of s type, $w_j$ depends on direction; replace it at each $r$ by its maximum over directions, which is spherical and still decays exponentially. Hence $F\ge-\tfrac12\nabla^2-v(r)$ with a spherical $v$ that is no more singular than $1/r$ at the nucleus and decays exponentially at large $r$, and $F$ has no more negative eigenvalues than the operator on the right. For each angular momentum $l$, their number is the number of zeros of that operator's radial solution at zero energy.

Beyond some radius $v<1/(8r^2)$. The equation $-\tfrac12u''=u/(8r^2)$ has solutions $\sqrt r\,(A+B\ln r)$, with at most one zero. Sturm's comparison theorem then allows only finitely many zeros for the weaker potential. For large $l$ the barrier $l(l+1)/(2r^2)$ exceeds $v$ everywhere, and there are no bound states.

**IVOs of a neutral atom.** They have infinitely many. Take radial functions $u=r\varphi$ of s type,

$$u_a(r)=\sin^2\frac{\pi(r-a)}{a}\quad(a\le r\le2a),\qquad u_a=0\ \text{elsewhere}.$$

The required integrals are

$$\int u_a^2\,dr=\frac{3a}{8},\qquad
\int (u_a')^2dr=\frac{\pi^2}{a^2}\int_a^{2a}\sin^2\frac{2\pi(r-a)}{a}\,dr=\frac{\pi^2}{2a}.$$

The kinetic energy is $\tfrac12(\pi^2/2a)/(3a/8)=2\pi^2/(3a^2)$. With $r=ax$ in the potential energy,

$$\langle W_c\rangle_a\simeq\frac{2\pi^2}{3a^2}-\frac Ca,\qquad C=\frac83\int_1^2\frac{\sin^4\pi(x-1)}{x}dx=0.6727. \tag{10}$$

The omitted terms are exponentially small. Expression (10) is negative for $a>2\pi^2/(3C)\simeq9.8$ bohr: kinetic energy falls as $1/a^2$, Coulomb attraction as $1/a$.

Now choose $M$ such functions, with $a=a_0,2a_0,\dots,2^{M-1}a_0$. Their supports do not overlap, so kinetic energy and local potentials do not couple them. Exchange and projection do, but these couplings fall exponentially with $a_0$, while the diagonal energies fall as $1/a_0$. For a given $M$, a large enough $a_0$ makes $W_c$ negative on the whole $M$-dimensional space.

The continuum of $QW_cQ$ starts at zero, because the potential vanishes at infinity. The min-max principle therefore gives at least $M$ bound states. Since $M$ is arbitrary, there are infinitely many, and they accumulate at zero. For other $l$ the added $l(l+1)/(2r^2)$ also scales as $1/a^2$ and does not change the argument.

Equation (9) also covers ions. In a positive ion the HF virtuals already have an attractive Coulomb tail, and the IVOs have a stronger one. In a singly charged negative ion the IVO tail vanishes, and this mechanism gives no series.

## The Rydberg formula

Write a bound IVO energy of a neutral atom as $\varepsilon=-1/(2\nu^2)$. Why $\nu$ approaches an integer minus a constant can be seen semiclassically. Outside the core the local wave number is

$$k(r)=\sqrt{2\varepsilon+\frac2r-\frac{\lambda^2}{r^2}},\qquad\lambda=l+\tfrac12,$$

where $\lambda^2$ replaces $l(l+1)$. This replacement is part of the semiclassical approximation; it is chosen because the phase $\pi(\nu-\lambda)$ found below, set equal to $\pi(n_r+\tfrac12)$ for $n_r$ radial nodes, then gives $\nu=n_r+l+1$, the exact levels of the pure Coulomb potential. Let $I(\lambda)$ be the integral of $k$ between its turning points. For $\lambda=0$, put $r=2\nu^2\sin^2\theta$:

$$I(0)=\int_0^{\pi/2}\frac{\cot\theta}{\nu}\,4\nu^2\sin\theta\cos\theta\,d\theta=4\nu\int_0^{\pi/2}\cos^2\theta\,d\theta=\pi\nu .$$

Also, with $x=1/r$,

$$\frac{dI}{d\lambda}=-\lambda\int\frac{dr}{r^2k}=-\lambda\int\frac{dx}{\sqrt{2\varepsilon+2x-\lambda^2x^2}}=-\pi ,$$

so $I=\pi(\nu-\lambda)$.

Choose a radius $r_0$ just outside the core. The phase from $r_0$ to the outer turning point is $\pi(\nu-\lambda)-S(\varepsilon)$, where $S$ is the pure Coulomb phase inside $r_0$. The true inner solution, with exchange and projection, arrives at $r_0$ with some phase $\theta_0(\varepsilon)$. The decaying outer solution adds $\pi/4$ at its turning point, so matching requires, for integer $m$,

$$\theta_0(\varepsilon)+\pi(\nu-\lambda)-S(\varepsilon)+\frac\pi4=m\pi .$$

Both $S$ and $\theta_0$ belong to a region where a small change of $\varepsilon$ near zero matters little; they are taken to be smooth there. Then $\nu=n-\delta(\varepsilon)$ with smooth $\delta$. Expanding it to first order in $\varepsilon=-1/(2\nu^2)$ and using (7),

$$\omega_n=-\varepsilon_k-\frac{1}{2(n-\delta_n)^2},\qquad \delta_n\simeq\delta_\infty+\frac{b}{(n-\delta_n)^2}. \tag{11}$$

The first relation defines the quantum defect $\delta_n$; the second is its behaviour at large $n$. The limit of the series is $-\varepsilon_k$, the Koopmans ionization energy.

## Beryllium with a 2s hole

The beryllium atom was solved at HF level on a radial grid, with orbitals vanishing at 600 bohr. The hole energy is $\varepsilon_{2s}=-0.30927$ hartree, so the series limit is 0.30927 hartree (8.416 eV). Selected singlet results are:

| Orbital | $\varepsilon$ (hartree) | $\omega$ (hartree) | $\delta_n$ |
|---|---:|---:|---:|
| 3s | −0.08395 | 0.22532 | 0.560 |
| 5s | −0.02539 | 0.28388 | 0.562 |
| 10s | −0.005615 | 0.303655 | 0.563 |
| 2p | −0.12314 | 0.18613 | −0.015 |
| 3p | −0.06030 | 0.24897 | 0.1205 |
| 5p | −0.02135 | 0.28792 | 0.160 |
| 10p | −0.00518 | 0.30409 | 0.171 |

For 10s, $n-\delta_n=10-0.5634=9.4366$. Equation (11) then reads

$$\omega=0.309270-\frac{1}{2(9.4366)^2}=0.309270-0.005615=0.303655\ \text{hartree}.$$

The singlet s defect in the table is nearly constant from the start. The p defect changes markedly between 2p and 3p, so the large-$n$ form should not be extrapolated down to 2p. In both channels and for both spins, the defects at $n=8$ and $9$ predict the one at $n=10$ within the tested tolerance of $2\times10^{-4}$. For the singlet s series this says little, because its defect changes by only $9\times10^{-5}$ from $n=9$ to $10$; in the other three series the change is $5\times10^{-4}$ to $8\times10^{-4}$. The limiting singlet and triplet defects are 0.564 and 0.757 for s, and 0.175 and 0.346 for p. The smaller singlet values agree with $W_2\ge W_0$.

The lowest singlet excitation, 2s to 2p, needs $-0.12314+0.30927=0.18613$ hartree (5.065 eV). Adding the 1s hole lowers it by $6.3\times10^{-4}$ hartree, about 0.3% of the excitation energy. For 2s to 3s the lowering is $1.1\times10^{-6}$ hartree. The one-hole restriction is thus a small approximation to full CIS here. The triplet 2s to 2p excitation lies at 0.06245 hartree.

The HF virtuals behave differently. The lowest s and p ones have positive energies, which fall by factors of about 4.05 and 4.00 when the box radius grows from 300 to 600 bohr. This is close to the $1/R^2$ law of a free particle in a box. In the larger box the lowest p virtual has a mean radius of 355 bohr, against 4.41 bohr for the 2p IVO.

The three lowest singlet IVO energies in each channel agree between the boxes within the tested $10^{-6}$ hartree, while the number of bound singlet s IVOs rises from 13 to 20. The zero-energy Coulomb phase $\int_0^R\sqrt{2/r}\,dr=\sqrt{8R}$, divided by $\pi$, predicts an increase of 6.5. The trial functions of (10) were evaluated with the full singlet operator too: on $[20,40]$ bohr the grid gives −0.01719 hartree, as does the formula.

## Limits for practical use

A finite basis holds a finite part of the series. An s orbital of energy $\varepsilon$ reaches its outer turning point where $1/r=|\varepsilon|$, that is at $r=2(n-\delta_n)^2$. For 10s this is $2(9.4366)^2\simeq178$ bohr, and a basis without functions that diffuse cannot represent the state, whichever operator is diagonalized.

The equality (7) is with CIS. Time-dependent HF also contains de-excitation amplitudes, which CIS sets to zero. For beryllium they lower the singlet 2s to 2p excitation from 0.1855 (full CIS) to 0.1763 hartree. The corresponding triplet frequency is imaginary: the restricted HF references of Be and of the BH example are unstable toward spin-symmetry breaking, so their triplet CIS and IVO energies deserve particular caution. The ionic core is frozen in the orbitals of the neutral atom, and electron correlation and relativity are absent. The excitation energies and series limit above are results of that model, not measured values; the numerical check tests the equations within it. For beryllium the model error is large. Full configuration interaction for the two valence electrons in the aug-cc-pVTZ basis gives 9.29 eV for ionization, and 5.33 and 2.73 eV for the singlet and triplet 2s to 2p excitations, against 8.42, 5.07 and 1.70 eV here.

## Calculated quantities

```
BH bond length: 2.3 bohr; basis 6-31G; holes tested: 3
BH lowest singlet, highest hole, determinants: 0.11311670 hartree
BH lowest singlet, highest hole, IVO: 0.11311670 hartree
BH largest root difference, all holes and spins: 2.2e-10 hartree
BH largest frozen-ion energy difference: 2.2e-10 hartree
BH largest coupling to HF determinant: 4.7e-10 hartree
Be box radii: 300 and 600 bohr
Be HF energy, radial grid: -14.573023 hartree
Be HF energy, Gaussian basis: -14.572999 hartree
Be 1s and 2s energies: -4.732670, -0.309270 hartree
Be series limit -eps_2s: 0.309270 hartree = 8.416 eV
r*V_direct at r = 19.92 bohr: HF 0.00000 (magnitude), IVO -1.00000 (hartree bohr)
Singlet IVOs of Be, 2s hole: energy, excitation (hartree), quantum defect
  3s: -0.083952  0.225317  0.5596
  4s: -0.042282  0.266988  0.5612
  5s: -0.025388  0.283882  0.5622
  6s: -0.016912  0.292357  0.5627
  7s: -0.012067  0.297203  0.5630
  8s: -0.009041  0.300229  0.5632
  9s: -0.007025  0.302245  0.5633
  10s: -0.005615  0.303655  0.5634
  2p: -0.123143  0.186127  -0.0150
  3p: -0.060302  0.248967  0.1205
  4p: -0.033733  0.275537  0.1500
  5p: -0.021347  0.287922  0.1604
  6p: -0.014687  0.294583  0.1652
  7p: -0.010712  0.298558  0.1679
  8p: -0.008155  0.301115  0.1696
  9p: -0.006414  0.302856  0.1707
  10p: -0.005176  0.304094  0.1715
Limiting defect, s: singlet 0.5637, triplet 0.7572
Limiting defect, p: singlet 0.1748, triplet 0.3463
2s->3s singlet, one hole: 0.225317 hartree = 6.131 eV
  change on adding the 1s hole: -1.14e-06 hartree
2s->2p singlet, one hole: 0.186127 hartree = 5.065 eV
  change on adding the 1s hole: -6.28e-04 hartree
2s->2p triplet, one hole: 0.062455 hartree
2s->2p singlet, full CIS: grid 0.185499, Gaussian 0.185499 hartree
2s->2p triplet, full CIS: grid 0.062424, Gaussian 0.062424 hartree
Lowest HF virtual s, small and large box: 5.624e-05, 1.388e-05 hartree
Lowest HF virtual p, small and large box: 1.122e-04, 2.804e-05 hartree
Bound singlet s IVOs, small and large box: 13, 20
Coulomb estimate of the increase: 6.46
Mean radius, large box: 2p IVO 4.41, lowest HF virtual p 355.0 bohr
Trial-function constant C: 0.67274
Trial on [20, 40] bohr: grid -0.017191, formula -0.017188 hartree
Trial on [40, 80] bohr: grid -0.012705, formula -0.012706 hartree
Trial on [80, 160] bohr: grid -0.007381, formula -0.007381 hartree
Trial on [160, 320] bohr: grid -0.003948, formula -0.003948 hartree
Highest root of trial matrix: -0.003948 hartree
```
